# Why 60° MoS2 twins are degenerate on sixfold but not threefold substrates

**Q:** I grow monolayer MoS2 and find triangular islands in two orientations, 60° apart. Before we discuss the substrate, what does a 60° turn do to the layer itself?

**A:** Seen from above, the layer is a honeycomb with Mo on one sublattice and a vertical pair of S atoms on the other. It has a threefold axis along the surface normal and vertical mirror planes, so for our purpose its symmetry is C3v.

A turn by 120° restores the layer. Since $60^\circ=180^\circ-120^\circ$, a turn by 60° therefore has the same effect as a turn by 180°. About the centre of a hexagon, that exchanges the Mo and S positions. The result is a different placement of the atoms, not the original one.

For a free layer this costs nothing, because turning an isolated object does not change its energy. Any energy difference must come from the substrate. I assume that both kinds of triangle have the same edge termination. A Mo-edged and an S-edged triangle cut from one lattice also point 60° apart, and then the shape does not signal a turned lattice.

**Q:** Then why does a sixfold substrate give no difference? The Mo and S atoms have still been exchanged above it.

**A:** Turn the layer and the substrate together. Let $\mathbf x_i$ be the lateral atomic positions in the layer's own frame, $R(\theta)$ a rotation and $\mathbf r$ the lateral position of the layer, measured from a sixfold axis of the substrate. The atoms sit at

$$R(\theta)\mathbf x_i+\mathbf r .$$

Call the energy of layer plus substrate $E(\theta,\mathbf r)$. The atoms may relax, provided $\theta$ and $\mathbf r$ are held fixed. Now rotate everything by 60°, an operation I write as $C_6$. The layer atoms move to

$$C_6[R(\theta)\mathbf x_i+\mathbf r]=R(\theta+60^\circ)\mathbf x_i+C_6\mathbf r .$$

The total energy is unchanged by this common rotation. If $C_6$ is a symmetry of the substrate, the substrate also looks the same as before, so only the layer has changed its orientation and position. Hence

$$E(\theta+60^\circ,C_6\mathbf r)=E(\theta,\mathbf r).$$

Each position of one orientation has a partner of equal energy in the other. As $\mathbf r$ runs over all positions, so does $C_6\mathbf r$. Minimizing both sides gives

$$E_{\min}(\theta+60^\circ)=E_{\min}(\theta).$$

The two orientations are degenerate after each has found its best position. At one common, arbitrary $\mathbf r$ they need not be.

**Q:** Does this assume that the interaction is a sum over pairs of atoms?

**A:** No. It uses only the invariance of the total energy under a common rotation. I can illustrate this with a tight-binding flake of 12 Mo and 24 S atoms, whose band energy is not a pair sum. With distances $d$ in substrate lattice constants, every pair of atoms has the hopping energy $-\exp[-(d-1)/0.4]$ eV, and the lower half of the levels, rounded down to a whole number, is filled. The on-site energies are +1 eV for Mo, −1 eV for S, 0 for the top substrate layer and −0.5 eV for the second. Mo lies 1.4 above the top layer, S at 0.9 and 1.9, and the second layer 0.8 below. The substrate is a disc of radius 3.1. These are model parameters, not a description of MoS2 bonding.

The substrate is first a single triangular layer, which has C6v symmetry. I twist the flake by 7°, put it at a general position, and compare it with the flake at 67° and the rotated position. The energies differ by $6\times10^{-14}$ eV, which is rounding error. I then add a second substrate layer under one of the two kinds of hollow, which leaves C3v. The same comparison now gives 0.114 eV. Only the fact that this is nonzero matters. The value belongs to this small substrate disc.

**Q:** What exactly has gone wrong with the argument on C3v?

**A:** The common rotation still costs nothing, but it no longer returns the substrate to itself. It produces the layer at $\theta+60^\circ$ on a *rotated* substrate, which is not the system you wanted to compare.

We should also see whether another operation can do the job. The layer's mirrors are parallel to those of the substrate in two orientations, 60° apart. Call one of them $\theta=0$; the other is then $\theta=60^\circ$. The C3v operations are:

- rotations by 120°, which take $\theta$ to $\theta+120^\circ$, the same orientation of the layer;
- mirrors, which take $\theta$ to $-\theta$, because a reflection reverses the sense of a twist.

Starting from $\theta=0$, neither gives 60°. Symmetry therefore does not require the aligned orientations to have equal energies. It does not forbid equality either, which is why the correct verb is "can".

**Q:** Are there angles at which C3v still protects the degeneracy?

**A:** Yes. The mirror does so if $-\theta$ and $\theta+60^\circ$ are the same orientation, meaning that they differ by a multiple of 120°:

$$\theta+60^\circ=-\theta+120^\circ m
\quad\Longrightarrow\quad
\theta=-30^\circ+60^\circ m .$$

Thus 30° and 90° remain degenerate. If the substrate has a threefold axis but no mirror, this protection is lost as well.

The same facts give the angular form of the energy. Periodicity by 120° permits $\cos3n\theta$ and $\sin3n\theta$, and the mirror removes the sines:

$$E_{\min}(\theta)=\sum_{n\ge0}a_n\cos3n\theta .$$

A further 60° adds $180^\circ n$ to the argument, which multiplies the cosine by $(-1)^n$. Even terms cancel in the difference and odd terms double:

$$E_{\min}(\theta)-E_{\min}(\theta+60^\circ)
=2\sum_{n\ \mathrm{odd}}a_n\cos3n\theta .$$

A sixfold axis makes the left side zero at every angle, so all odd $a_n$ vanish. On C3v they may survive, but at 30° each odd cosine is $\cos(90^\circ n)=0$.

The same symmetry argument applies to the energy at a fixed position on the substrate's symmetry axis. The tight-binding flake, held there, shows the pattern, though the sizes below are not differences of $E_{\min}$. On C3v, $E(60^\circ)-E(0)=0.212$ eV, while $E(90^\circ)-E(30^\circ)$ is zero to the printed precision. The coefficient $a_1$ is $-0.115$ eV, so the first harmonic alone would give $-2a_1=0.231$ eV; higher odd harmonics supply the remaining $-0.019$ eV. On C6v, $a_1$ vanishes to rounding error. The zeros are fixed by symmetry, but the nonzero values again belong to this small substrate disc.

**Q:** I would like to see which atoms make the difference. Can you do it without group theory?

**A:** Take a layer stretched to fit the substrate, one MoS2 unit per surface cell. Three lateral sites matter: T, atop a surface atom; H, the hollow above a second-layer atom; and F, the other hollow. With lattice vectors $\mathbf a_1,\mathbf a_2$ at 60° to each other and

$$\mathbf h=\frac{\mathbf a_1+\mathbf a_2}{3},$$

they lie at $0$, $\mathbf h$ and $2\mathbf h$. The vector $3\mathbf h$ is a lattice vector, so a further step of $\mathbf h$ leads from F back to T.

At $\theta=0$, Mo is displaced from S by $2\mathbf h$, up to a lattice vector. Writing the site of S first and that of Mo second, the possible registries are

$$0^\circ:\quad \mathrm{TF},\ \mathrm{FH},\ \mathrm{HT}.$$

The 60° turn reverses the displacement to $-2\mathbf h$, which is equivalent to $+\mathbf h$:

$$60^\circ:\quad \mathrm{TH},\ \mathrm{HF},\ \mathrm{FT}.$$

Exchange the letters H and F, and the first list becomes the second. If the hollows are equivalent, as on C6v, the lists have equal energies. If a second-layer atom sits under H but not under F, the lists contain different physical arrangements.

**Q:** Can you put energies on these registries?

**A:** Yes, with the lowest harmonics of the substrate potential. Let $\mathbf G_1,\mathbf G_2$ be the reciprocal vectors with $\mathbf G_i\cdot\mathbf a_j=2\pi\delta_{ij}$, and let $\mathbf G_3=-\mathbf G_1-\mathbf G_2$. For species $X$, either Mo or the S pair, take

$$V_X(\mathbf r)=2\sum_{j=1}^{3}\left[u_X\cos\mathbf G_j\cdot\mathbf r+w_X\cos\mathbf G_j\cdot(\mathbf r-\mathbf h)\right].$$

Here $u_X$ comes from the top substrate layer and $w_X$ from the second. Positive values mean that a site directly above a substrate atom is unfavourable.

The phases are $\mathbf G_1\cdot\mathbf h=\mathbf G_2\cdot\mathbf h=2\pi/3$ and $\mathbf G_3\cdot\mathbf h=-4\pi/3$, which is equivalent to $2\pi/3$. Directly above its source, each cosine is 1 and the sum contributes $2\times3=6$. At either other site each cosine is $-1/2$, and the sum contributes $-3$. Therefore

$$\begin{aligned}
V_X(\mathrm T)&=6u_X-3w_X,\\
V_X(\mathrm H)&=-3u_X+6w_X,\\
V_X(\mathrm F)&=-3u_X-3w_X .
\end{aligned}$$

The hollows differ by $V_X(\mathrm H)-V_X(\mathrm F)=9w_X$, entirely a second-layer effect in this model.

**Q:** Could the layer prefer a position between these sites?

**A:** Not in this model. The Mo–S displacement is a multiple of $\mathbf h$, so it gives the same phase for all three $\mathbf G_j$. The two species' contributions combine into one amplitude $A\ge0$ and one phase $\psi$:

$$E_{\rm cell}=2A\sum_j\cos\beta_j,\qquad
\beta_j=\alpha_j+\psi,\quad \alpha_j=\mathbf G_j\cdot\mathbf r,\quad \sum_j\alpha_j=0 .$$

Varying $\alpha_1$ and $\alpha_2$, with $\alpha_3=-\alpha_1-\alpha_2$, gives $\sin\beta_1=\sin\beta_2=\sin\beta_3$. There are two possibilities.

If all $\beta_j$ are equal modulo $2\pi$, so are the $\alpha_j$. Their zero sum then requires $\alpha_j=0$ or $\pm2\pi/3$, which are the high-symmetry registries. Their cosine sums are $3\cos(\psi+2\pi k/3)$ with $k=0,1,2$. One of these three phases lies within $\pi/3$ of $\pi$, so the lowest sum is at most $-3/2$.

Otherwise two angles equal some $\beta$ and the third equals $\pi-\beta$. The sum is $2\cos\beta-\cos\beta=\cos\beta$, which is never below $-1$. The minimum is therefore at a high-symmetry registry.

**Q:** So what is the energy difference between the two orientations?

**A:** Let all four strengths be non-negative. At 0°, compare the other registries with FH:

$$\begin{aligned}
E_{\rm TF}-E_{\rm FH}&=9(u_{\rm S}-w_{\rm Mo}),\\
E_{\rm HT}-E_{\rm FH}&=9(w_{\rm S}+u_{\rm Mo}-w_{\rm Mo}).
\end{aligned}$$

FH is lowest if both are positive, which holds when the second layer acts weakly on Mo. At 60°, the two competitors are

$$\begin{aligned}
E_{\rm HF}-E_{\rm FH}&=9(w_{\rm S}-w_{\rm Mo}),\\
E_{\rm FT}-E_{\rm FH}&=9(u_{\rm Mo}-w_{\rm Mo}).
\end{aligned}$$

The third, TH, lies above FT by $9(u_{\rm S}+w_{\rm Mo}-u_{\rm Mo})$, so it is excluded if $u_{\rm Mo}<u_{\rm S}+w_{\rm Mo}$. The lower competitor gives

$$\Delta=E_{\min}(60^\circ)-E_{\min}(0)
=9\left[\min(w_{\rm S},u_{\rm Mo})-w_{\rm Mo}\right]$$

per cell. At 0°, S occupies its preferred hollow F. At 60°, the layer has two options. It can move S to H, paying $9w_{\rm S}$ but gaining $9w_{\rm Mo}$ because Mo moves from H to F. Or it can keep S at F and put Mo atop a surface atom.

Without a second layer, $w_{\rm S}=w_{\rm Mo}=0$ and $\Delta=0$. But under the conditions above, $\Delta$ also vanishes when $0<w_{\rm S}=w_{\rm Mo}<u_{\rm Mo}$, although the surface is then only C3v. That zero is accidental: the lowest energies coincide, while the full sets do not. For $(u_{\rm S},w_{\rm S},u_{\rm Mo},w_{\rm Mo})=(5,0.3,1,0.3)$ meV, the highest registries are 25.2 meV at 0° and 27.9 meV at 60°.

**Q:** Give me numbers for a nucleus at growth temperature.

**A:** I choose $u_{\rm S}=5$, $w_{\rm S}=0.5$, $u_{\rm Mo}=1$ and $w_{\rm Mo}=0.1$ meV. The site energies at T, H and F are 28.5, −12.0 and −16.5 meV for S, and 5.7, −2.4 and −3.3 meV for Mo. The best registries are

$$\begin{aligned}
E_{\rm FH}&=-16.5-2.4=-18.9\ \text{meV}\quad(0^\circ),\\
E_{\rm HF}&=-12.0-3.3=-15.3\ \text{meV}\quad(60^\circ),
\end{aligned}$$

so $\Delta=3.6$ meV per cell, in agreement with $9(0.5-0.1)$. If I remove the second layer and keep the $u_X$ fixed, both orientations have the energies −18, −9 and 27 meV.

A difference of 3.6 meV is small beside $k_BT=86.2$ meV at 1000 K, but a nucleus turns as a unit. With a lattice constant of 0.32 nm, a disc of radius 1.8 nm contains $N=114$ cells, and

$$N\Delta=114\times3.6\ \text{meV}=410\ \text{meV}=0.41\ \text{eV}.$$

If the two orientations are in thermal equilibrium, the favoured share is

$$p=\frac{1}{1+\exp(-N\Delta/k_BT)}=\frac{1}{1+e^{-4.76}}\approx99\,\% .$$

Solving $p=0.99$ for the size gives $N=k_BT\ln99/\Delta=110$ cells, a radius of 1.76 nm. On the C6v surface $\Delta=0$ and each share is 50% at any size. Islands of the two kinds then form domains related by a 60° turn, with a boundary wherever they merge without reorienting.

**Q:** A real layer does not fit the substrate perfectly, and it moves at 1000 K. Do these effects spoil the estimate?

**A:** Take the misfit first. Suppose the flake is rigid and smaller than the coherent layer by a fraction $\epsilon=0.01$. An atom at $\mathbf x$ is then displaced by $-\epsilon\mathbf x$ from its ideal registry, and each harmonic is reduced by the average of $\cos(\epsilon\mathbf G\cdot\mathbf x)$ over the disc. For radius $R$ and $z=\epsilon GR$, treating the atoms as a uniform disc,

$$f\simeq1-\frac{z^2}{8}+\frac{z^4}{192},$$

because the averages of $x^2$ and $x^4$ over a unit disc are $1/4$ and $1/8$. With $G=4\pi/(\sqrt3a)=22.7\ \text{nm}^{-1}$, $z=0.41$ at 1.8 nm and 1.36 at 6 nm. The factors are 0.98 and 0.79. The explicit atom sums give 3.53 and 2.83 meV per cell, which match $3.6f$. For the smaller nucleus the share stays at 99%. On C6v, misfit leaves the degeneracy intact, since the rotation argument never required a fit.

Thermal motion over all lateral positions, without misfit, lowers the difference from 410 meV to a free-energy difference of 390 meV. Most of this follows from the shape of the wells. Near a high-symmetry point, $\sum_j\delta\alpha_j=0$ removes the linear term, and

$$E_{\rm cell}\simeq2A\cos\beta\left(3-\tfrac12\sum_j\delta\alpha_j^2\right).$$

The stiffness is thus proportional to the well depth $-6A\cos\beta$. In two dimensions the thermally accessible area is inversely proportional to the stiffness, so the shallower 60° well gains

$$k_BT\ln\frac{18.9}{15.3}=18\ \text{meV}.$$

The remaining 2 meV lies beyond this single-well harmonic estimate. Rocking about the surface normal is not included. Its stiffness also scales with the well depth. As it is a single coordinate, the same harmonic estimate gives about half of 18 meV, so rocking should lower the difference by roughly another 9 meV.

**Q:** My substrate belongs to a hexagonal crystal class with a sixfold axis. May I call its surface C6v?

**A:** Not from the bulk class alone. Wurtzite GaN belongs to the class 6mm, but its sixfold operation is a screw: a 60° turn combined with a shift of half a cell along the normal. A flat (0001) surface does not survive that shift. One ideal terrace has C3v symmetry, and the terrace half a cell higher or lower is its copy turned by 60°.

The next terrace therefore exchanges H and F and reverses the preference: $\Delta$ changes from +3.6 to −3.6 meV per cell. Equal areas of the two terraces can give equal numbers of both island orientations, even though each terrace selects one. The top atomic layer alone can mislead you too, since a triangular layer looks sixfold until you include what lies beneath it.

**Q:** And if I have a truly sixfold terrace with steps?

**A:** A step removes the sixfold axis, so nuclei attached to it can prefer one orientation. The step direction matters. A mirror at angle $\phi$ from the aligned layer mirror takes $\theta$ to $2\phi-\theta$. If the step leaves a mirror at $\phi=30^\circ$, it takes 0° to 60° and protects the degeneracy.

In the tight-binding model, I represented a step by a row of five atoms beside the flake on the C6v substrate. With the flake centred on the former sixfold axis in both orientations, a row parallel to the close-packed direction gives $E(60^\circ)-E(0)=0.131$ eV; this is a fixed-position value for the small substrate disc. Shifting the flake changes the size and even the sign. The model has no repulsion between atoms, and for shifts up to half a lattice constant the energy keeps falling as the flake approaches the row, so I quote no relaxed value. A row perpendicular to that direction keeps the exchanging mirror, and the difference vanishes to rounding error. A real step protects the degeneracy only if its full atomic structure, kinks included, keeps that mirror.

**Q:** How close is your worked example to MoS2 on GaN?

**A:** The lattice constant, the misfit of about 1% and the temperature are rough values for that pair. The four strengths are chosen, not computed for the interface, so the 99% is not a prediction for your sample. It is sensitive to them: if $\Delta$ were ten times smaller at the same size and temperature, $N\Delta/k_BT$ would be 0.48 and the share only about 62%.

Real GaN surfaces may be reconstructed or passivated, which can change both the symmetry and the strengths. Shape matters too, because a triangular nucleus has unequal numbers of Mo atoms and S pairs. With the same strengths, triangles with 117 Mo and 105 S pairs, or the reverse, give 367 and 432 meV instead of 410 meV. Steps can matter as much as the terrace. For the 1.8 nm nucleus, a step-energy difference of $410/3.6=114$ meV per nm of contact, along a length equal to the diameter, would cancel the terrace preference. Finally, islands that grow before they can reorient need not follow equilibrium shares at all.

To favour one orientation through its lower equilibrium energy, you need a surface that distinguishes the two, the same sign of preference across the wafer, and nuclei that can select the lower energy before they become immobile. C3v symmetry permits the first of these; it does not supply the other two. The numerical output below lists the inputs of the nucleus model and the main results.

## Values computed for the example and the checks

```
TIGHT-BINDING FLAKE (energies at 60 deg more than start)
C6v, twist 7 deg, general position: 5.7e-14 eV (size)
C3v, twist 7 deg, general position: 0.11389 eV
C6v, aligned, on axis, E(60)-E(0): 1.7e-13 eV (size)
C3v, aligned, on axis, E(60)-E(0): 0.21226 eV
C3v, mirror pair, E(90)-E(30): 0.0e+00 eV (size)
C3v, coefficient of cos(3 theta): -0.11547 eV
C6v, coefficient of cos(3 theta): 1.4e-14 eV (size)
C6v + step along close-packed row: 0.13101 eV
C6v + step normal to that row: 8.5e-14 eV (size)
MODEL NUCLEUS: inputs
lattice constant: 0.32 nm; radius: 1.8 nm
temperature: 1000 K; misfit: 1 %
u_S, w_S, u_Mo, w_Mo: (5.0, 0.5, 1.0, 0.1) meV
Site energies in the order T, H, F
S : [ 28.5 -12.  -16.5] meV
Mo: [ 5.7 -2.4 -3.3] meV
Registry energies per cell, label = site of S, site of Mo
C3v  0 deg: TF 25.2, FH -18.9, HT -6.3 meV
C3v 60 deg: TH 26.1, HF -15.3, FT -10.8 meV
C6v  0 deg: TF 27.0, FH -18.0, HT -9.0 meV
C6v 60 deg: TH 27.0, HF -18.0, FT -9.0 meV
Orientation difference E(60)-E(0), minimized over position
C3v terrace: 3.600 meV per cell
C6v terrace, 1 % misfit, twist 7: 4.0e-15 meV per cell
next half-cell terrace (H, F exchanged): -3.600 meV per cell
strong second layer (5.0, 2.0, 1.0, 0.2): 7.200 meV per cell
accidental case (5.0, 0.3, 1.0, 0.3): 4.0e-15 meV per cell
  its highest registries: 0 deg 25.2, 60 deg 27.9 meV
Populations
kT: 86.17 meV; cells in nucleus: 114
total difference: 410.4 meV = 0.4104 eV
share of favoured orientation: 99.15 %
cells for 99 % share: 110.0; disc radius: 1.76 nm
Neglected effects
difference with rigid misfit, 1.8 nm: 3.526 meV per cell
share with rigid misfit, 1.8 nm: 99.07 %
difference with rigid misfit, 6 nm: 2.829 meV per cell
free-energy difference, all positions: 390.2 meV
  shift on doubling the grid: 0.0e+00 meV
step difference that cancels terrace: 114.0 meV/nm
```
